# Sum Rules for Atomic Polar Tensors and Crawford's Intensity Rule: a program that tests the result

```python
"""Sum rules for atomic polar tensors P[a][i,j] = d mu_i / d R_aj, and Crawford's rule.
Translation: sum_a P[a] = q*1.   Rotation: sum_a P[a](theta x R_a) = theta x mu.
Crawford: sum_vib |dmu/dQ|^2 = sum_a Tr(P^T P)/m_a - 3 q^2/M - sum_axes |axis x mu_c|^2/I
q: total charge, M: total mass, mu_c: dipole about the centre of mass, I: principal moments.
Molar napierian intensity of a mode: A = N_A |dmu/dQ|^2 / (12 eps0 c^2).
Units: length angstrom, charge e, mass u, energy eV.
The model dipole comes from charges that readjust to the geometry (electronegativity
equalization); the model potential is made of springs between atoms, with a bending
term added for the linear molecule.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10       # eV angstrom / e^2
U = sc.atomic_mass
WAVENUMBER = np.sqrt(sc.e / 1e-20 / U) / (2 * np.pi * sc.c) / 100
KM_PER_MOL = sc.N_A * sc.e**2 / (12 * sc.epsilon_0 * sc.c**2 * U) / 1000
HARDNESS = 20.0      # eV / e^2
SOFTENING = 1.0      # angstrom


def distances(R):
    return np.linalg.norm(R[:, None] - R[None], axis=2)


def charges(R, chi, q):
    n = len(R)
    A = np.zeros((n + 1, n + 1))
    A[:n, :n] = COULOMB / np.sqrt(distances(R)**2 + SOFTENING**2)
    A[np.arange(n), np.arange(n)] = HARDNESS
    A[:n, n] = A[n, :n] = 1
    return np.linalg.solve(A, np.append(-np.array(chi), q))[:n]


def dipole_function(chi, q):
    return lambda R: charges(R, chi, q) @ R


def spring_energy(R_eq, K):
    d0 = distances(R_eq)
    return lambda R: 0.25 * np.sum(K * (distances(R) - d0)**2)


def polar_tensors(mu, R, h=1e-4):
    P = np.zeros((len(R), 3, 3))
    for a in range(len(R)):
        for j in range(3):
            D = np.zeros_like(R)
            D[a, j] = h
            P[a, :, j] = (mu(R + D) - mu(R - D)) / (2 * h)
    return P


def gradient(V, R, h=1e-4):
    g = np.zeros(R.size)
    for i in range(R.size):
        D = np.zeros(R.size)
        D[i] = h
        D = D.reshape(R.shape)
        g[i] = (V(R + D) - V(R - D)) / (2 * h)
    return g.reshape(R.shape)


def hessian(V, R, h=1e-3):
    n = R.size
    E = np.eye(n).reshape(n, *R.shape) * h
    H = np.zeros((n, n))
    for i in range(n):
        for j in range(i + 1):
            H[i, j] = H[j, i] = (V(R + E[i] + E[j]) - V(R + E[i] - E[j])
                                 - V(R - E[i] + E[j]) + V(R - E[i] - E[j])) / (4 * h * h)
    return H


def vibrations(V, mu, R, m, n_vib, h=1e-4):
    """Wavenumbers and |dmu/dQ|^2, with the dipole differentiated along each mode."""
    w = np.repeat(np.sqrt(m), 3)
    lam, L = np.linalg.eigh(hessian(V, R) / np.outer(w, w))
    assert np.max(np.abs(lam[:-n_vib])) < 1e-3 * lam[-n_vib]
    squares = []
    for k in range(len(lam) - n_vib, len(lam)):
        D = h * (L[:, k] / w).reshape(R.shape)
        squares.append(np.sum(((mu(R + D) - mu(R - D)) / (2 * h))**2))
    return WAVENUMBER * np.sqrt(lam[-n_vib:]), np.array(squares)


def crawford_terms(P, mu0, R, m, q):
    M = m.sum()
    com = m @ R / M
    X = R - com
    mu_c = mu0 - q * com
    inertia = np.sum(m * np.sum(X**2, axis=1)) * np.eye(3) - (X.T * m) @ X
    I, axes = np.linalg.eigh(inertia)
    rot = sum(np.sum(np.cross(axes[:, a], mu_c)**2) / I[a]
              for a in range(3) if I[a] > 1e-8 * I[-1])
    total = np.sum(np.sum(P**2, axis=(1, 2)) / m)
    return total, 3 * q**2 / M, rot, np.diag(inertia)


def check_sum_rules(P, mu0, R, q):
    assert np.allclose(P.sum(axis=0), q * np.eye(3), atol=1e-6)
    for theta in np.eye(3):
        left = sum(P[a] @ np.cross(theta, R[a]) for a in range(len(R)))
        assert np.allclose(left, np.cross(theta, mu0), atol=1e-6)


# Charged, nonplanar four-atom molecule, away from the coordinate origin
R4 = np.array([[0.3, 0.2, -0.4], [1.5, 0.4, -0.2], [0.1, 1.5, 0.3], [0.6, -0.3, 0.9]])
m4 = np.array([12.0, 3.0, 7.0, 5.0])
K4 = np.array([[0, 30, 25, 20], [30, 0, 6, 8], [25, 6, 0, 5], [20, 8, 5, 0]], float)
mu4 = dipole_function([5.0, 1.0, 8.0, 3.0], 1.0)
V4 = spring_energy(R4, K4)
P4 = polar_tensors(mu4, R4)
check_sum_rules(P4, mu4(R4), R4, 1.0)
tot4, trans4, rot4, _ = crawford_terms(P4, mu4(R4), R4, m4, 1.0)
_, s4 = vibrations(V4, mu4, R4, m4, 6)
assert abs(s4.sum() - (tot4 - trans4 - rot4)) < 1e-5
assert trans4 > 1e-3 and rot4 > 1e-3       # both corrections are really tested

# Away from equilibrium the Hessian turns a rotation into the rotated gradient
Rd = R4 + 0.05 * np.array([[1, -1, 0], [0, 2, 1], [-1, 0, 1], [1, 1, -2]])
g, H = gradient(V4, Rd), hessian(V4, Rd)
for theta in np.eye(3):
    left = (H @ np.cross(theta, Rd).ravel()).reshape(4, 3)
    assert np.allclose(left, np.cross(theta, g), atol=1e-3)
    assert np.max(np.abs(left)) > 0.05
assert np.max(np.abs(H @ np.tile(np.eye(3), (4, 1)))) < 1e-3

# Polar linear triatomic: four vibrations and two rotations
line = np.array([1.0, 2.0, 2.0]) / 3
RL = np.outer([0.0, 1.2, -1.5], line)
mL = np.array([20.0, 4.0, 9.0])
KL = np.array([[0, 30, 25], [30, 0, 0], [25, 0, 0]], float)
stretchL = spring_energy(RL, KL)


def VL(R):
    a, b = R[1] - R[0], R[2] - R[0]
    return stretchL(R) + 4.0 * (1 + a @ b / np.linalg.norm(a) / np.linalg.norm(b))


muL = dipole_function([7.0, 1.0, 4.0], 0.0)
PL = polar_tensors(muL, RL)
check_sum_rules(PL, muL(RL), RL, 0.0)
totL, transL, rotL, _ = crawford_terms(PL, muL(RL), RL, mL, 0.0)
_, sL = vibrations(VL, muL, RL, mL, 4)
assert abs(sL.sum() - (totL - transL - rotL)) < 1e-5
XL = RL - mL @ RL / mL.sum()
assert np.isclose(rotL, 2 * np.sum(muL(RL)**2) / np.sum(mL * np.sum(XL**2, axis=1)))
assert rotL > 1e-4

# Energy taken by a quantum oscillator (hbar = omega = mass = 1) from a force pulse
nb = 40
lower = np.diag(np.sqrt(np.arange(1, nb)), 1)
position = (lower + lower.T) / np.sqrt(2)
levels = np.arange(nb) + 0.5


def force(t):
    return 0.6 * np.exp(-t * t / 4.5) * np.cos(t)


fourier = quad(lambda t: force(t) * np.cos(t), -10, 10, limit=200)[0]
for start in (0, 2):
    psi0 = np.zeros(nb, complex)
    psi0[start] = 1
    run = solve_ivp(lambda t, y: -1j * (levels * y - force(t) * (position @ y)),
                    (-10, 10), psi0, method="DOP853", rtol=1e-9, atol=1e-11)
    gain = levels @ np.abs(run.y[:, -1])**2 - levels[start]
    assert abs(gain - fourier**2 / 2) < 1e-5

# Intensity prefactor from the absorption line of a damped classical oscillator
damping = 0.2
area = quad(lambda w: damping * w**2 / ((1 - w**2)**2 + (damping * w)**2),
            0, np.inf, limit=400)[0]
from_line = sc.N_A / (2 * np.pi * sc.c) * sc.e**2 / (3 * U * sc.epsilon_0 * sc.c) * area
assert abs(from_line / 1000 / KM_PER_MOL - 1) < 1e-6

# Worked example: bent neutral triatomic, atom 0 in the centre
bond, angle = 1.2, 100.0
half = np.radians(angle / 2)
R = bond * np.array([[0, 0, 0], [np.sin(half), np.cos(half), 0],
                     [-np.sin(half), np.cos(half), 0]])
chi = [6.0, 0.0, 0.0]
K = np.array([[0, 30, 30], [30, 0, 5], [30, 5, 0]], float)
mu, V = dipole_function(chi, 0.0), spring_energy(R, K)
P, mu0 = polar_tensors(mu, R), mu(R)
check_sum_rules(P, mu0, R, 0.0)
xi2 = np.sum(P**2, axis=(1, 2))


def row(v):
    return " ".join(f"{x + 0.0:9.5f}" for x in np.where(np.abs(v) < 5e-7, 0, v))


print(f"bond length {bond:.2f} angstrom; angle {angle:.1f} degrees")
print(f"electronegativities (atoms 0,1,2): {chi} eV/e")
print(f"hardness {HARDNESS:.1f} eV/e^2; softening length {SOFTENING:.1f} angstrom")
print(f"springs: bonds {K[0, 1]:.1f}, outer pair {K[1, 2]:.1f} eV/angstrom^2")
for a in range(3):
    print(f"position of atom {a} (x y z), angstrom: {row(R[a])}")
print(f"charges (atoms 0,1,2), e: {row(charges(R, chi, 0.0))}")
print(f"dipole (x y z), e angstrom: {row(mu0)}")
for a in range(3):
    for i in range(3):
        print(f"P of atom {a}, row {'xyz'[i]}, e: {row(P[a, i])}")
print(f"largest element of sum of P: {np.max(np.abs(P.sum(axis=0))):.1e} e")
ez = np.array([0.0, 0.0, 1.0])
print("sum P(z x R), e angstrom:", row(sum(P[a] @ np.cross(ez, R[a]) for a in range(3))))
print("z x dipole,   e angstrom:", row(np.cross(ez, mu0)))
print(f"squared effective charges xi^2 (atoms 0,1,2), e^2: {row(xi2)}")
print(f"intensity of 1 e^2/u: {KM_PER_MOL:.3f} km/mol")

for name, m in (("light", np.array([20.0, 4.0, 4.0])), ("heavy", np.array([20.0, 8.0, 8.0]))):
    total, trans, rot, I = crawford_terms(P, mu0, R, m, 0.0)
    wn, sq = vibrations(V, mu, R, m, 3)
    rule = total - trans - rot
    assert abs(sq.sum() - rule) < 1e-5
    print(f"{name}: masses (atoms 0,1,2) {m.tolist()} u")
    print(f"{name}: moments of inertia (x y z), u angstrom^2: {row(I)}")
    for k in range(3):
        print(f"{name}: mode {k + 1}: {wn[k]:.1f} cm^-1, |dmu/dQ|^2 = {sq[k]:.6f} e^2/u,"
              f" A = {KM_PER_MOL * sq[k]:.3f} km/mol")
    print(f"{name}: sum xi^2/m = {total:.6f} e^2/u; rotational term = {rot:.6f} e^2/u")
    print(f"{name}: rotational share of sum xi^2/m = {100 * rot / total:.2f} percent")
    print(f"{name}: vibrational sum: rule {rule:.6f}, modes {sq.sum():.6f} e^2/u")
    print(f"{name}: summed intensity: rule {KM_PER_MOL * rule:.3f},"
          f" modes {KM_PER_MOL * sq.sum():.3f} km/mol")

print("all good")
```

Output:

```
bond length 1.20 angstrom; angle 100.0 degrees
electronegativities (atoms 0,1,2): [6.0, 0.0, 0.0] eV/e
hardness 20.0 eV/e^2; softening length 1.0 angstrom
springs: bonds 30.0, outer pair 5.0 eV/angstrom^2
position of atom 0 (x y z), angstrom:   0.00000   0.00000   0.00000
position of atom 1 (x y z), angstrom:   0.91925   0.77135   0.00000
position of atom 2 (x y z), angstrom:  -0.91925   0.77135   0.00000
charges (atoms 0,1,2), e:  -0.39991   0.19996   0.19996
dipole (x y z), e angstrom:   0.00000   0.30847   0.00000
P of atom 0, row x, e:  -0.20528   0.00000   0.00000
P of atom 0, row y, e:   0.00000  -0.28008   0.00000
P of atom 0, row z, e:   0.00000   0.00000  -0.39991
P of atom 1, row x, e:   0.10264  -0.08166   0.00000
P of atom 1, row y, e:  -0.04172   0.14004   0.00000
P of atom 1, row z, e:   0.00000   0.00000   0.19996
P of atom 2, row x, e:   0.10264   0.08166   0.00000
P of atom 2, row y, e:   0.04172   0.14004   0.00000
P of atom 2, row z, e:   0.00000   0.00000   0.19996
largest element of sum of P: 1.5e-10 e
sum P(z x R), e angstrom:  -0.30847   0.00000   0.00000
z x dipole,   e angstrom:  -0.30847   0.00000   0.00000
squared effective charges xi^2 (atoms 0,1,2), e^2:   0.28052   0.07854   0.07854
intensity of 1 e^2/u: 974.880 km/mol
light: masses (atoms 0,1,2) [20.0, 4.0, 4.0] u
light: moments of inertia (x y z), u angstrom^2:   3.39985   6.76021  10.16006
light: mode 1: 538.4 cm^-1, |dmu/dQ|^2 = 0.012425 e^2/u, A = 12.112 km/mol
light: mode 2: 1586.9 cm^-1, |dmu/dQ|^2 = 0.001343 e^2/u, A = 1.309 km/mol
light: mode 3: 1663.3 cm^-1, |dmu/dQ|^2 = 0.002173 e^2/u, A = 2.119 km/mol
light: sum xi^2/m = 0.053294 e^2/u; rotational term = 0.037353 e^2/u
light: rotational share of sum xi^2/m = 70.09 percent
light: vibrational sum: rule 0.015941, modes 0.015941 e^2/u
light: summed intensity: rule 15.541, modes 15.541 km/mol
heavy: masses (atoms 0,1,2) [20.0, 8.0, 8.0] u
heavy: moments of inertia (x y z), u angstrom^2:   5.28865  13.52043  18.80908
heavy: mode 1: 410.7 cm^-1, |dmu/dQ|^2 = 0.007128 e^2/u, A = 6.949 km/mol
heavy: mode 2: 1224.1 cm^-1, |dmu/dQ|^2 = 0.001349 e^2/u, A = 1.315 km/mol
heavy: mode 3: 1236.1 cm^-1, |dmu/dQ|^2 = 0.002133 e^2/u, A = 2.079 km/mol
heavy: sum xi^2/m = 0.033660 e^2/u; rotational term = 0.023051 e^2/u
heavy: rotational share of sum xi^2/m = 68.48 percent
heavy: vibrational sum: rule 0.010609, modes 0.010609 e^2/u
heavy: summed intensity: rule 10.342, modes 10.342 km/mol
all good
```
